**Invasion percolation with a priority queue: minimax breakthrough and the threshold one half**

The program fills a pore network by always taking the accessible throat of lowest entry pressure, without trapping. Here $u$ is the fraction of throats with entry pressure not above a given one, $u_b$ its value at breakthrough, and $n$ the number of throats in a row from inlet to outlet. It asserts that the peak pressure equals the connection threshold found independently by cluster labelling, that the filled set equals the inlet cluster at lower pressures, and that $u_b$ and its dual value sum to one, each in twelve random networks with $n=40$. Complete listing for $n=2$ and $n=3$ confirms that half of all configurations connect. For $n=8$ to 128 the mean of $u_b$ is asserted to agree with 1/2 within four standard errors, and the width is asserted to shrink; the fitted exponent is $-0.756$, against an expected $-0.75$. For a model low-k film with a median throat radius of 3 nm and a contact angle of 105°, the mean breakthrough pressure is 12.43 MPa, against 12.42 MPa for the median throat. These pressures count only the entry into cylindrical throats. Pinning of the meniscus where a throat widens into a pore body is left out, also from the thermal estimates; passing from a 3 nm throat into a spherical body of radius 4.5 nm would take about 42.8 MPa. The output also sizes neglected effects, among them contact angle, three-dimensional connectivity, film width and thermal crossing of short throats.

## Verification by program

```python
"""Invasion of a pore network by a non-wetting liquid, without trapping.

Result under test: filling the accessible throat of lowest entry pressure
(priority queue) breaks through at the minimax pressure of the network; on the
self-dual square-lattice rectangle the breakthrough value u_b of the uniform
variable u = F(entry pressure) has mean and median 1/2 at every size, and its
width shrinks with size, so the bond threshold is 1/2.

Symbols: n = throats in a row from inlet to outlet; u = fraction of throats
with entry pressure not above the given one; gamma = surface tension;
theta = contact angle through the liquid; r = throat radius.
Node 0 is the inlet reservoir, node 1 the outlet reservoir.
"""
import heapq
from math import comb
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import beta
from scipy.stats import norm

rng = np.random.default_rng(20240611)


def lattice(rows, cols, layers=1):
    """Throats (node pairs) and adjacency lists; faces are reservoirs."""
    def node(k, j, i):
        if i == 0:
            return 0
        if i == cols:
            return 1
        return 2 + (k * rows + j) * (cols - 1) + i - 1
    flow = [(node(k, j, i), node(k, j, i + 1)) for k in range(layers)
            for j in range(rows) for i in range(cols)]
    side = [(node(k, j, i), node(k, j + 1, i)) for k in range(layers)
            for j in range(rows - 1) for i in range(1, cols)]
    deep = [(node(k, j, i), node(k + 1, j, i)) for k in range(layers - 1)
            for j in range(rows) for i in range(1, cols)]
    throats = flow + side + deep
    adjacency = [[] for _ in range(2 + layers * rows * (cols - 1))]
    for b, (s, t) in enumerate(throats):
        adjacency[s].append((b, t))
        adjacency[t].append((b, s))
    return throats, adjacency


def invade(adjacency, entry):
    """Return peak pressure at breakthrough, filling order, queue insertions."""
    entry = np.asarray(entry).tolist()
    filled = bytearray(len(adjacency))
    filled[0] = 1
    heap = [(entry[b], b, t) for b, t in adjacency[0]]
    heapq.heapify(heap)
    queued, peak, order = len(heap), 0.0, []
    while heap:
        pressure, _, pore = heapq.heappop(heap)
        if filled[pore]:
            continue
        filled[pore] = 1
        peak = max(peak, pressure)
        order.append((pressure, pore))
        if pore == 1:
            return peak, order, queued
        for b, t in adjacency[pore]:
            if not filled[t]:
                heapq.heappush(heap, (entry[b], b, t))
                queued += 1
    raise RuntimeError("outlet not reachable")


def cluster_labels(throats, nodes, entry, level):
    ends = np.asarray(throats)[np.asarray(entry) <= level]
    graph = coo_matrix((np.ones(len(ends)), (ends[:, 0], ends[:, 1])),
                       shape=(nodes, nodes))
    return connected_components(graph, directed=False)[1]


def threshold_by_clusters(throats, nodes, entry):
    """Smallest level whose open throats join inlet and outlet."""
    levels = np.sort(entry)
    low, high = 0, len(levels) - 1
    while low < high:
        mid = (low + high) // 2
        labels = cluster_labels(throats, nodes, entry, levels[mid])
        if labels[0] == labels[1]:
            high = mid
        else:
            low = mid + 1
    return levels[low]


def crossing_counts(n):
    """Number of connecting configurations with k open throats, by listing."""
    throats, adjacency = lattice(n, n)
    total = len(throats)
    counts = [0] * (total + 1)
    for mask in range(2 ** total):
        parent = list(range(len(adjacency)))

        def root(a):
            while parent[a] != a:
                a = parent[a]
            return a
        for b, (s, t) in enumerate(throats):
            if mask >> b & 1:
                parent[root(s)] = root(t)
        if root(0) == root(1):
            counts[bin(mask).count("1")] += 1
    return counts


# ---- physical inputs (rough typical values, SI inside, MPa and nm printed)
gamma, theta_deg = 72e-3, 105.0
r_median, log_spread = 3e-9, 0.15
pitch, body_radius, n_film = 15e-9, 4.5e-9, 32
temperature, viscosity = 298.0, 1e-3
MPa = 1e6


def entry_pressure(radius, angle_deg=theta_deg):
    return -2 * gamma * np.cos(np.radians(angle_deg)) / radius


p_median = entry_pressure(r_median)
print(f"surface tension {gamma*1e3:.0f} mN/m, contact angle {theta_deg:.0f} deg")
print(f"median throat radius {r_median*1e9:.1f} nm, log spread {log_spread:.2f}")
print(f"pitch {pitch*1e9:.0f} nm, pore body radius {body_radius*1e9:.1f} nm, "
      f"film {n_film*pitch*1e9:.0f} nm")
print(f"entry pressure of median throat {p_median/MPa:.2f} MPa")

# Young-Laplace meniscus integrated from axis to wall (lengths in units of r)
curvature = p_median * r_median / gamma


def meniscus(x, y):
    s = y[0]
    return [(1 + s * s) ** 1.5 * (curvature - s / (x * np.sqrt(1 + s * s)))]


x0 = 1e-3
shape = solve_ivp(meniscus, (x0, 1.0), [curvature * x0 / 2],
                  rtol=1e-9, atol=1e-12)
angle_found = 90 + np.degrees(np.arctan(shape.y[0, -1]))
assert abs(angle_found - theta_deg) < 1e-3
print(f"wall angle from integrated meniscus {angle_found:.3f} deg")

# ---- five-throat bridge traced step by step
throats, adjacency = lattice(2, 2)
bridge_radii = np.array([2.8, 3.6, 3.4, 2.5, 3.1]) * 1e-9
bridge_entry = entry_pressure(bridge_radii) / MPa
names = {0: "inlet", 1: "outlet", 2: "A", 3: "B"}
for (s, t), r, p in zip(throats, bridge_radii, bridge_entry):
    print(f"bridge {names[s]}-{names[t]}: r {r*1e9:.1f} nm, entry {p:.2f} MPa")
peak, order, _ = invade(adjacency, bridge_entry)
print("bridge filling: " + ", ".join(f"{names[t]} at {p:.2f}" for p, t in order)
      + " MPa")
paths = [[0, 1], [2, 3], [0, 4, 3], [2, 4, 1]]
minimax = min(max(bridge_entry[b] for b in path) for path in paths)
assert peak == minimax
print(f"bridge breakthrough {peak:.2f} MPa, best of 4 paths {minimax:.2f} MPa")

# ---- exact enumeration of small rectangles
for n in (2, 3):
    counts = crossing_counts(n)
    m = len(counts) - 1
    assert all(counts[k] + counts[m - k] == comb(m, k) for k in range(m + 1))
    assert 2 * sum(counts) == 2 ** m
    print(f"n={n}: {sum(counts)} of {2**m} configurations connect")
    print(f"n={n}: connecting counts by open throats {counts}")
mean_exact = 1 - sum(c * beta(k + 1, m - k + 1) for k, c in enumerate(counts))
square_exact = 1 - 2 * sum(c * beta(k + 2, m - k + 1)
                           for k, c in enumerate(counts))
width_exact = np.sqrt(square_exact - mean_exact ** 2)
throats, adjacency = lattice(3, 3)
small = np.array([invade(adjacency, rng.random(m))[0] for _ in range(4000)])
assert abs(mean_exact - 0.5) < 1e-12
# sampling error of a width from 4000 runs is about 1 percent
assert abs(small.std(ddof=1) / width_exact - 1) < 0.05
print(f"n=3: exact mean {mean_exact:.4f}, exact width {width_exact:.4f}, "
      f"simulated width {small.std(ddof=1):.4f}")

# ---- sample-by-sample tests: minimax, filled cluster, duality, queue length
n = 40
throats, adjacency = lattice(n, n)
for trial in range(12):
    u = rng.random(len(throats))
    peak, order, queued = invade(adjacency, u)
    assert peak == threshold_by_clusters(throats, len(adjacency), u)
    assert queued <= len(throats)
    for level in (0.6 * peak, 0.9 * peak, 0.99 * peak):
        reached = {0}
        for value, pore in order:
            if value > level:
                break
            reached.add(pore)
        labels = cluster_labels(throats, len(adjacency), u, level)
        assert reached == set(np.flatnonzero(labels == labels[0]).tolist())
    along, across = u[:n * n].reshape(n, n), u[n * n:].reshape(n - 1, n - 1)
    dual = 1 - np.concatenate([along.T.ravel(), across.T.ravel()])
    dual_peak = invade(adjacency, dual)[0]
    assert abs(peak + dual_peak - 1) < 1e-12
print(f"n={n} sample: u_b {peak:.5f}, dual u_b {dual_peak:.5f}, "
      f"sum {peak+dual_peak:.5f}")
print(f"n={n} sample: {queued} queue insertions for {len(throats)} throats")

# ---- threshold and its narrowing with size
sizes, runs = [8, 16, 32, 64, 128], [1500, 1000, 500, 200, 60]
widths, below, fills = [], 0, []
for n, count in zip(sizes, runs):
    throats, adjacency = lattice(n, n)
    values, fill = np.empty(count), np.empty(count)
    for k in range(count):
        values[k], order, _ = invade(adjacency, rng.random(len(throats)))
        fill[k] = (len(order) - 1) / (len(adjacency) - 2)
    width = values.std(ddof=1)
    error = width / np.sqrt(count)
    assert abs(values.mean() - 0.5) < 4 * error
    widths.append(width)
    fills.append(fill.mean())
    below += int((values <= 0.5).sum())
    print(f"n={n}: runs {count}, mean u_b {values.mean():.4f} +- {error:.4f}, "
          f"width {width:.4f}, filled {fill.mean():.3f}")
share = below / sum(runs)
assert abs(share - 0.5) < 4 * 0.5 / np.sqrt(sum(runs))
assert all(a > b for a, b in zip(widths, widths[1:]))
# weights follow the sampling error of each width; n=8 left out (small size)
x, y = np.log(sizes[1:]), np.log(widths[1:])
exponent = np.polyfit(x, y, 1, w=np.sqrt(2 * np.array(runs[1:])))[0]
# tolerance covers sampling error and corrections at finite size
assert abs(exponent + 0.75) < 0.15
print(f"share of all runs with u_b <= 1/2: {share:.4f}")
print(f"width exponent {exponent:.3f} (expected -0.75)")

# ---- film simulated directly in pressures
throats, adjacency = lattice(n_film, n_film)
film = np.empty(300)
for k in range(len(film)):
    radii = r_median * np.exp(log_spread * rng.standard_normal(len(throats)))
    film[k] = invade(adjacency, entry_pressure(radii))[0]
log_error = np.log(film).std(ddof=1) / np.sqrt(len(film))
assert abs(np.log(film).mean() - np.log(p_median)) < 4 * log_error
print(f"film breakthrough: mean {film.mean()/MPa:.2f} MPa, "
      f"scatter {film.std(ddof=1)/MPa:.2f} MPa, runs {len(film)}")
overpressure = 0.1 * MPa
angle_limit = np.degrees(np.arccos(-overpressure * r_median / (2 * gamma)))
assert p_median > 10 * overpressure
print(f"rinse overpressure {overpressure/MPa:.1f} MPa enters median throat "
      f"only below {angle_limit:.2f} deg")

# ---- neglected effects for the same numbers


def pressure_at(u):
    return p_median * np.exp(log_spread * norm.ppf(u))


throats, adjacency = lattice(8 * n_film, n_film)
wide = np.array([invade(adjacency, rng.random(len(throats)))[0]
                 for _ in range(50)])
assert wide.mean() < 0.5 - 4 * wide.std(ddof=1) / np.sqrt(len(wide))
print(f"film 8 times wider: mean u_b {wide.mean():.3f}, "
      f"pressure {pressure_at(wide.mean())/MPa:.2f} MPa")
throats, adjacency = lattice(n_film, n_film, n_film)
cube = np.array([invade(adjacency, rng.random(len(throats)))[0]
                 for _ in range(20)])
assert 0.2 < cube.mean() < 0.3
print(f"cubic network n={n_film}: mean u_b {cube.mean():.3f}, "
      f"pressure {pressure_at(cube.mean())/MPa:.2f} MPa")
print(f"contact angle 100 deg: {entry_pressure(r_median, 100)/MPa:.2f} MPa; "
      f"110 deg: {entry_pressure(r_median, 110)/MPa:.2f} MPa")
print(f"damaged wetting wall, 60 deg: {entry_pressure(r_median, 60)/MPa:.1f} MPa")

hold_time = 60.0
thermal = const.k * temperature
log_attempts = np.log(thermal / const.h * hold_time)


def thermal_shift(radius, length):
    return thermal * log_attempts / (np.pi * radius ** 2 * length)


throat_length = pitch - 2 * body_radius
print(f"thermal crossing in {hold_time:.0f} s at {temperature:.0f} K: barrier "
      f"{log_attempts:.1f} kT")
print(f"thermal lowering without widening barrier, cylinder length {throat_length*1e9:.0f} nm: "
      f"{thermal_shift(r_median, throat_length)/MPa:.2f} MPa")
print(f"r 1 nm, length 2 nm: entry {entry_pressure(1e-9)/MPa:.1f} MPa, "
      f"thermal lowering {thermal_shift(1e-9, 2e-9)/MPa:.1f} MPa")
tolman = 0.1e-9
meniscus_radius = 2 * gamma / p_median
print(f"surface-tension change for Tolman length {tolman*1e9:.1f} nm: "
      f"{200*tolman/meniscus_radius:.1f} %")
speed = 1e-4
viscous = 8 * viscosity * speed * n_film * pitch / r_median ** 2
print(f"viscous drop at {speed*1e3:.1f} mm/s in throats, viscosity "
      f"{viscosity*1e3:.0f} mPa s: {viscous/MPa:.3f} MPa")
gas_left = const.atm / (const.atm + p_median)
print(f"trapped gas compressed to {100*gas_left:.2f} % of its volume")
print("checks complete")
```

Printed output:

```
surface tension 72 mN/m, contact angle 105 deg
median throat radius 3.0 nm, log spread 0.15
pitch 15 nm, pore body radius 4.5 nm, film 480 nm
entry pressure of median throat 12.42 MPa
wall angle from integrated meniscus 105.000 deg
bridge inlet-A: r 2.8 nm, entry 13.31 MPa
bridge A-outlet: r 3.6 nm, entry 10.35 MPa
bridge inlet-B: r 3.4 nm, entry 10.96 MPa
bridge B-outlet: r 2.5 nm, entry 14.91 MPa
bridge A-B: r 3.1 nm, entry 12.02 MPa
bridge filling: B at 10.96, A at 12.02, outlet at 10.35 MPa
bridge breakthrough 12.02 MPa, best of 4 paths 12.02 MPa
n=2: 16 of 32 configurations connect
n=2: connecting counts by open throats [0, 0, 2, 8, 5, 1]
n=3: 4096 of 8192 configurations connect
n=3: connecting counts by open throats [0, 0, 0, 3, 38, 209, 627, 1089, 1078, 677, 283, 78, 13, 1]
n=3: exact mean 0.5000, exact width 0.1674, simulated width 0.1685
n=40 sample: u_b 0.47592, dual u_b 0.52408, sum 1.00000
n=40 sample: 1140 queue insertions for 3121 throats
n=8: runs 1500, mean u_b 0.4967 +- 0.0022, width 0.0844, filled 0.585
n=16: runs 1000, mean u_b 0.5002 +- 0.0016, width 0.0519, filled 0.523
n=32: runs 500, mean u_b 0.5000 +- 0.0013, width 0.0298, filled 0.478
n=64: runs 200, mean u_b 0.5005 +- 0.0014, width 0.0193, filled 0.449
n=128: runs 60, mean u_b 0.4987 +- 0.0013, width 0.0101, filled 0.415
share of all runs with u_b <= 1/2: 0.5028
width exponent -0.756 (expected -0.75)
film breakthrough: mean 12.43 MPa, scatter 0.15 MPa, runs 300
rinse overpressure 0.1 MPa enters median throat only below 90.12 deg
film 8 times wider: mean u_b 0.451, pressure 12.20 MPa
cubic network n=32: mean u_b 0.250, pressure 11.23 MPa
contact angle 100 deg: 8.34 MPa; 110 deg: 16.42 MPa
damaged wetting wall, 60 deg: -24.0 MPa
thermal crossing in 60 s at 298 K: barrier 33.6 kT
thermal lowering without widening barrier, cylinder length 6 nm: 0.81 MPa
r 1 nm, length 2 nm: entry 37.3 MPa, thermal lowering 22.0 MPa
surface-tension change for Tolman length 0.1 nm: 1.7 %
viscous drop at 0.1 mm/s in throats, viscosity 1 mPa s: 0.043 MPa
trapped gas compressed to 0.81 % of its volume
checks complete
```
